# Large-Bias Current Through Two Coherently Coupled Traps: a numerical check

```python
"""
Large-bias current through two coherently coupled traps L and R in series,
holding at most one electron in total.  Result under test:
    I = e t^2 G_R / [ t^2 (2 + G_R/G_L) + (hbar G_R/2)^2 + eps^2 ]
eps = E_L - E_R (detuning), t = tunnel matrix element between the traps,
G_L = total filling rate of the empty pair (both spins), G_R = emptying rate
of trap R.  In the code energies are divided by hbar, so that eps, t and the
rates share one unit (1/ns in the worked example).
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import expm_multiply

rng = np.random.default_rng(7)


def transfer(dim, final, initial, rate):
    """Jump operator sqrt(rate) |final><initial|."""
    op = np.zeros((dim, dim), complex)
    op[final, initial] = np.sqrt(rate)
    return op


def generator(ham, jumps):
    """Matrix of the density-matrix equation, row-major vectorization."""
    one = np.eye(len(ham))
    gen = -1j * (np.kron(ham, one) - np.kron(one, ham.T))
    for op in jumps:
        loss = op.conj().T @ op
        gen = gen + np.kron(op, op.conj())
        gen = gen - 0.5 * (np.kron(loss, one) + np.kron(one, loss.T))
    return gen


def stationary(ham, jumps):
    dim = len(ham)
    mat = generator(ham, jumps).astype(complex)
    mat[0] = np.eye(dim).ravel()          # replace one equation by trace = 1
    rhs = np.zeros(dim * dim, complex)
    rhs[0] = 1
    return np.linalg.solve(mat, rhs).reshape(dim, dim)


def pair_state(eps, t, g_l, g_r, dephasing=0.0, extra=()):
    """Stationary density matrix in the basis empty, L, R."""
    ham = np.array([[0, 0, 0], [0, eps / 2, t], [0, t, -eps / 2]], complex)
    jumps = [transfer(3, 1, 0, g_l), transfer(3, 0, 2, g_r)]
    jumps.append(np.sqrt(dephasing / 2) * np.diag([0, 1, -1]).astype(complex))
    return stationary(ham, jumps + list(extra))


def pair_current(eps, t, g_l, g_r, dephasing=0.0, extra=()):
    return g_r * pair_state(eps, t, g_l, g_r, dephasing, extra)[2, 2].real


def lorentzian(eps, t, g_l, g_r):
    return t**2 * g_r / (t**2 * (2 + g_r / g_l) + g_r**2 / 4 + eps**2)


# --- Density-matrix equation against Schroedinger dynamics with real leads ---
def lead_dynamics(eps, t, g_l, g_r, half_band, n_lead, time):
    """First passage: empty pair, then source hole l with electron on L, R, r."""
    step = 2 * half_band / n_lead
    lead = -half_band + step * (np.arange(n_lead) + 0.5)
    one_electron = np.diag(np.concatenate(([eps / 2, -eps / 2], lead)))
    one_electron[0, 1] = one_electron[1, 0] = t
    one_electron[1, 2:] = one_electron[2:, 1] = np.sqrt(g_r * step / (2 * np.pi))
    size = n_lead + 2
    block = (sp.kron(sp.eye(n_lead), sp.csr_matrix(one_electron))
             - sp.kron(sp.diags(lead), sp.eye(size)))
    fill = np.zeros((1, n_lead * size))
    fill[0, ::size] = np.sqrt(g_l * step / (2 * np.pi))
    fill = sp.csr_matrix(fill)
    ham = sp.bmat([[sp.csr_matrix((1, 1)), fill], [fill.T, block]]).tocsr()
    psi = np.zeros(ham.shape[0], complex)
    psi[0] = 1
    psi = expm_multiply(-1j * time * ham, psi)
    amp = psi[1:].reshape(n_lead, size)
    return np.array([abs(psi[0])**2, np.sum(abs(amp[:, 0])**2),
                     np.sum(abs(amp[:, 1])**2),
                     np.sum(amp[:, 0] * amp[:, 1].conj())])


def passage_density_matrix(eps, t, g_l, g_r, time, false_damping):
    """Same first passage from the density matrix; state 3 = electron gone."""
    ham = np.zeros((4, 4), complex)
    ham[1, 1], ham[2, 2], ham[1, 2], ham[2, 1] = eps / 2, -eps / 2, t, t
    jumps = [transfer(4, 1, 0, g_l), transfer(4, 3, 2, g_r),
             np.sqrt(false_damping / 2) * np.diag([0, 1, -1, 0])]
    rho = np.zeros(16, complex)
    rho[0] = 1
    rho = (expm(generator(ham, jumps) * time) @ rho).reshape(4, 4)
    return np.array([rho[0, 0], rho[1, 1], rho[2, 2], rho[1, 2]])


case = (0.7, 0.8, 1.0, 1.5)
duration = 2.0
micro_narrow = lead_dynamics(*case, 20.0, 100, duration)
micro_wide = lead_dynamics(*case, 40.0, 200, duration)
markov = passage_density_matrix(*case, duration, 0.0)
markov_false = passage_density_matrix(*case, duration, case[2] / 2)
dev_narrow = np.max(abs(micro_narrow - markov))
dev_wide = np.max(abs(micro_wide - markov))
dev_false = np.max(abs(micro_wide - markov_false))
assert dev_wide < 0.01 and dev_wide < 0.8 * dev_narrow   # finite band ~ 1/width
assert dev_false > 3 * dev_wide

# --- Leads treated the same way, double occupancy allowed: scattering theory ---
lower = np.array([[0, 1], [0, 0]], complex)
c_left = np.kron(lower, np.eye(2))
c_right = np.kron(np.diag([1, -1]), lower)
dev_scattering = 0.0
for _ in range(5):
    eps, t, g_l, g_r = rng.uniform(0.3, 2.0, 4)
    hop = t * c_left.conj().T @ c_right
    ham = (eps / 2 * (c_left.conj().T @ c_left - c_right.conj().T @ c_right)
           + hop + hop.conj().T)
    rho = stationary(ham, [np.sqrt(g_l) * c_left.conj().T, np.sqrt(g_r) * c_right])
    open_current = g_r * np.trace(c_right.conj().T @ c_right @ rho).real

    def transmission(energy):
        det = ((energy - eps / 2 + 0.5j * g_l) * (energy + eps / 2 + 0.5j * g_r)
               - t**2)
        return g_l * g_r * t**2 / abs(det)**2

    scattering = quad(transmission, -np.inf, np.inf, limit=400)[0] / (2 * np.pi)
    dev_scattering = max(dev_scattering, abs(open_current / scattering - 1))
assert dev_scattering < 1e-6

# --- Current formula, coherence, dephasing, dwell time, spin-orbit coupling ---
dev_formula = dev_dephasing = dev_cycle = dev_spin = 0.0
for _ in range(12):
    t, g_l, g_r, dephasing = np.exp(rng.uniform(-1.2, 1.2, 4))
    eps = rng.uniform(-3, 3)
    target = lorentzian(eps, t, g_l, g_r)
    rho = pair_state(eps, t, g_l, g_r)
    dev_formula = max(dev_formula, abs(g_r * rho[2, 2].real / target - 1))
    coherence = 1j * t * (rho[1, 1] - rho[2, 2]) / (g_r / 2 + 1j * eps)
    assert abs(rho[1, 2] - coherence) < 1e-10
    assert abs(2 * t * rho[1, 2].imag - target) < 1e-10
    assert abs(g_l * rho[0, 0].real - target) < 1e-10

    damping = g_r / 2 + dephasing
    resistance = 1 / g_l + 2 / g_r + (eps**2 + damping**2) / (2 * t**2 * damping)
    numeric = pair_current(eps, t, g_l, g_r, dephasing)
    dev_dephasing = max(dev_dephasing, abs(numeric * resistance - 1))

    h_eff = np.array([[eps / 2, t], [t, -eps / 2 - 0.5j * g_r]])
    values, vectors = np.linalg.eig(h_eff)
    weights = np.linalg.solve(vectors, np.array([1, 0], complex))

    def survival(time):
        return np.sum(abs(vectors @ (weights * np.exp(-1j * values * time)))**2)

    horizon = 15 / np.min(-values.imag)
    edges = np.linspace(0, horizon, 41)
    dwell = sum(quad(survival, a, b, limit=200)[0]
                for a, b in zip(edges[:-1], edges[1:]))
    dev_cycle = max(dev_cycle, abs((1 / g_l + dwell) * target - 1))

    axis = rng.normal(size=3)
    axis /= np.linalg.norm(axis)
    sigma_n = np.array([[axis[2], axis[0] - 1j * axis[1]],
                        [axis[0] + 1j * axis[1], -axis[2]]])
    rotation = expm(-1j * rng.uniform(0, 3) * sigma_n)
    ham = np.diag([0, eps / 2, eps / 2, -eps / 2, -eps / 2]).astype(complex)
    ham[1:3, 3:5] = t * rotation
    ham[3:5, 1:3] = t * rotation.conj().T
    jumps = [transfer(5, s, 0, g_l / 2) for s in (1, 2)]
    jumps += [transfer(5, 0, s, g_r) for s in (3, 4)]
    rho = stationary(ham, jumps)
    spin_current = g_r * (rho[3, 3] + rho[4, 4]).real
    dev_spin = max(dev_spin, abs(spin_current / target - 1))
assert max(dev_formula, dev_dephasing, dev_spin) < 1e-8
assert dev_cycle < 1e-6

# --- Worked example: two electrostatic traps in an InSb nanowire ---
hbar, e, k_b = const.hbar, const.e, const.k
micro_ev = 1e-6 * e
to_rate = micro_ev / hbar * 1e-9           # micro-eV to 1/ns
to_pa = e * 1e9 * 1e12                     # 1/ns to pA
tunnel_uev, fill_rate, empty_rate = 3.0, 3.0, 6.0
temperature, separation, trap_length = 0.1, 120e-9, 80e-9
mass_ratio, permittivity = 0.014, 17.0     # rough InSb values
density, piezo_constant, deformation_ev = 5800.0, 0.07, 7.0
speed_long, speed_trans = 3400.0, 2300.0
noise_uev = 1.0
tunnel = tunnel_uev * to_rate


def example_current(eps_uev, extra=()):
    return to_pa * pair_current(eps_uev * to_rate, tunnel, fill_rate,
                                empty_rate, 0.0, extra)


peak = example_current(0.0)
half_width = np.sqrt(tunnel**2 * (2 + empty_rate / fill_rate)
                     + empty_rate**2 / 4) / to_rate
half_numeric = brentq(lambda x: example_current(x) - peak / 2, 0.1, 100)
assert abs(half_numeric / half_width - 1) < 1e-8
field_width = half_width * 1e-6 / (separation * 100)

best = minimize_scalar(lambda x: -pair_current(0, tunnel, fill_rate, np.exp(x)),
                       bounds=(-2, 6), method="bounded",
                       options={"xatol": 1e-8})
best_rate = np.exp(best.x)
assert abs(best_rate / (2 * np.sqrt(2) * tunnel) - 1) < 1e-3

# The far tail must not depend on the filling rate.
far = 300 * half_width * to_rate
tail_ratio = (pair_current(far, tunnel, 5 * fill_rate, empty_rate)
              / pair_current(far, tunnel, fill_rate, empty_rate))
assert abs(tail_ratio - 1) < 1e-4

# Sizes that limit the model.
coulomb = e**2 / (4 * np.pi * const.epsilon_0 * permittivity)
repulsion_same = coulomb / (trap_length / 2) / e * 1e3
repulsion_pair = coulomb / separation / e * 1e3
level_spacing = (3 * np.pi**2 * hbar**2
                 / (2 * mass_ratio * const.m_e * trap_length**2)) / e * 1e3
margin_uev = repulsion_pair * 1e3 / 2
thermal_uev = k_b * temperature / micro_ev
broadening_leak = ((fill_rate + empty_rate) / to_rate) / (2 * np.pi * margin_uev)
assert margin_uev > 20 * max(thermal_uev, tunnel_uev, empty_rate / to_rate)


def noisy(center):
    weight = lambda x: np.exp(-x**2 / (2 * noise_uev**2))
    top = quad(lambda x: weight(x) * example_current(center + x),
               -8 * noise_uev, 8 * noise_uev)[0]
    return top / (noise_uev * np.sqrt(2 * np.pi))


noise_change = 100 * (noisy(0.0) / peak - 1)

# Real phonon jumps between the two eigenstates (point-like traps, bulk sound
# modes, one speed per branch).  The reduction of the tunnel element by virtual
# phonons, a per cent or two, is taken as already included in t.
piezo_force = e * piezo_constant / (const.epsilon_0 * permittivity)
wire_axis = np.ones(3) / np.sqrt(3)


def coupling_squared(direction, q, longitudinal):
    x, y, z = direction
    long_part = 36 * (x * y * z)**2
    if longitudinal:
        return piezo_force**2 * long_part + (deformation_ev * e * q)**2
    trans_part = 4 * ((x * y)**2 + (y * z)**2 + (z * x)**2) - long_part
    return piezo_force**2 * trans_part


nodes, node_weights = np.polynomial.legendre.leggauss(40)
angles = 2 * np.pi * np.arange(80) / 80
cos_polar, azimuth = np.meshgrid(nodes, angles, indexing="ij")
sin_polar = np.sqrt(1 - cos_polar**2)
sphere = np.array([sin_polar * np.cos(azimuth), sin_polar * np.sin(azimuth),
                   cos_polar])
sphere_weights = np.repeat(node_weights[:, None], 80, axis=1) / 160


def emission_rate(gap, speed, longitudinal):
    """Zero-temperature golden-rule rate in 1/s for one sound branch."""
    q = gap / (hbar * speed)
    phase = q * separation * np.tensordot(wire_axis, sphere, axes=1)
    mean = np.sum(sphere_weights * (1 - np.cos(phase))
                  * coupling_squared(sphere, q, longitudinal))
    mixing = (tunnel_uev * micro_ev / gap)**2
    return mixing * q * mean / (np.pi * hbar * density * speed**2)


def mode_sum_rate(eps_uev, speed, longitudinal):
    """Same rate from an explicit sum over the sound modes of a periodic box."""
    energies, states = np.linalg.eigh(
        np.array([[eps_uev / 2, tunnel_uev], [tunnel_uev, -eps_uev / 2]]))
    gap = (energies[1] - energies[0]) * micro_ev
    q0, shell, smear = gap / (hbar * speed), 30, 0.05
    grid = np.arange(-38, 39)
    modes = np.array(np.meshgrid(grid, grid, grid)).reshape(3, -1)
    length = np.sqrt(np.sum(modes**2, axis=0))
    keep = (length > 0.75 * shell) & (length < 1.25 * shell)
    modes, length = modes[:, keep], length[keep]
    q, direction = q0 * length / shell, modes / length
    volume = (2 * np.pi * shell / q0)**3
    phase = q * separation * (wire_axis @ direction)
    overlap = (states[0, 0] * states[0, 1]
               + states[1, 0] * states[1, 1] * np.exp(1j * phase))
    strength = (hbar * coupling_squared(direction, q, longitudinal)
                / (2 * density * volume * speed * q))
    delta = (np.exp(-(length / shell - 1)**2 / (2 * smear**2))
             / (np.sqrt(2 * np.pi) * smear * gap))
    return 2 * np.pi / hbar * np.sum(strength * abs(overlap)**2 * delta)


tail_uev = 3 * half_width
tail_gap = np.hypot(tail_uev, 2 * tunnel_uev) * micro_ev
for speed, longitudinal in ((speed_long, True), (speed_trans, False)):
    ratio = (mode_sum_rate(tail_uev, speed, longitudinal)
             / emission_rate(tail_gap, speed, longitudinal))
    assert abs(ratio - 1) < 0.05       # smearing of the energy delta function


def total_emission(gap):
    return (emission_rate(gap, speed_long, True)
            + emission_rate(gap, speed_trans, False))


def phonon_change(eps_uev):
    """Percent change of the current when phonon jumps are added."""
    energies, states = np.linalg.eigh(
        np.array([[eps_uev / 2, tunnel_uev], [tunnel_uev, -eps_uev / 2]]))
    gap = (energies[1] - energies[0]) * micro_ev
    occupation = 1 / np.expm1(gap / (k_b * temperature))
    rate = total_emission(gap) * 1e-9
    down = np.zeros((3, 3), complex)
    down[1:, 1:] = np.outer(states[:, 0], states[:, 1])
    extra = (np.sqrt(rate * (1 + occupation)) * down,
             np.sqrt(rate * occupation) * down.T)
    return 100 * (example_current(eps_uev, extra) / example_current(eps_uev) - 1)


print("TESTS (largest deviations)")
print(f"leads, half-band 20, 100 levels: {dev_narrow:.4f}")
print(f"leads, half-band 40, 200 levels: {dev_wide:.4f}")
print(f"same, with false damping G_L/2: {dev_false:.4f}")
print(f"scattering integral, relative: {dev_scattering:.1e}")
print(f"current formula, relative: {dev_formula:.1e}")
print(f"with pure dephasing, relative: {dev_dephasing:.1e}")
print(f"cycle time, relative: {dev_cycle:.1e}")
print(f"spin-orbit model, relative: {dev_spin:.1e}")
print("INPUTS (InSb constants are rough)")
print(f"tunnel element t: {tunnel_uev:.1f} micro-eV")
print(f"G_L: {fill_rate:.1f} /ns, G_R: {empty_rate:.1f} /ns")
print(f"hbar G_R: {empty_rate / to_rate:.3f} micro-eV")
print(f"temperature: {temperature:.2f} K, kT: {thermal_uev:.2f} micro-eV")
print(f"trap separation: {separation * 1e9:.0f} nm")
print(f"trap length: {trap_length * 1e9:.0f} nm")
print(f"mass ratio: {mass_ratio:.3f}, permittivity: {permittivity:.0f}")
print(f"density: {density:.0f} kg/m3, e14: {piezo_constant:.2f} C/m2")
print(f"deformation potential: {deformation_ev:.0f} eV")
print(f"sound speeds: {speed_long:.0f} and {speed_trans:.0f} m/s")
print("RESULTS")
print(f"peak current: {peak:.1f} pA")
print(f"half-width w: {half_width:.3f} micro-eV")
print(f"full width: {2 * half_width:.2f} micro-eV")
print(f"field change for one w: {field_width:.3f} V/cm")
for name, factor in (("0", 0), ("w", 1), ("3w", 3)):
    eps_uev = factor * half_width
    rho = pair_state(eps_uev * to_rate, tunnel, fill_rate, empty_rate)
    pops = rho.diagonal().real
    print(f"eps={name}: current {example_current(eps_uev):.2f} pA")
    print(f"  empty, L, R: {pops[0]:.4f}, {pops[1]:.4f}, {pops[2]:.4f}")
    print(f"  rho_LR: {rho[1, 2].real:.4f} {rho[1, 2].imag:+.4f} i")
print(f"best G_R at resonance: {best_rate:.2f} /ns")
print(f"peak current there: {-best.fun * to_pa:.1f} pA")
print("NEGLECTED EFFECTS")
print(f"repulsion, same trap: {repulsion_same:.2f} meV")
print(f"repulsion, two traps: {repulsion_pair:.3f} meV")
print(f"margin to each lead level: {margin_uev:.0f} micro-eV")
print(f"margin / kT: {margin_uev / thermal_uev:.1f}")
print(f"one-sided level tail beyond margin: {100 * broadening_leak:.2f} %")
print(f"orbital level spacing: {level_spacing:.1f} meV")
print(f"detuning noise (rms): {noise_uev:.1f} micro-eV")
print(f"peak change by noise: {noise_change:.2f} %")
print(f"phonon emission at 3w: {total_emission(tail_gap) * 1e-9:.4f} /ns")
for name, factor in (("0", 0), ("+w", 1), ("+3w", 3), ("-3w", -3)):
    print(f"phonon change, eps={name}: {phonon_change(factor * half_width):.2f} %")
print("all tests passed")
```

Output:

```
TESTS (largest deviations)
leads, half-band 20, 100 levels: 0.0035
leads, half-band 40, 200 levels: 0.0017
same, with false damping G_L/2: 0.0645
scattering integral, relative: 2.8e-14
current formula, relative: 4.4e-16
with pure dephasing, relative: 3.3e-16
cycle time, relative: 9.7e-14
spin-orbit model, relative: 4.4e-16
INPUTS (InSb constants are rough)
tunnel element t: 3.0 micro-eV
G_L: 3.0 /ns, G_R: 6.0 /ns
hbar G_R: 3.949 micro-eV
temperature: 0.10 K, kT: 8.62 micro-eV
trap separation: 120 nm
trap length: 80 nm
mass ratio: 0.014, permittivity: 17
density: 5800 kg/m3, e14: 0.07 C/m2
deformation potential: 7 eV
sound speeds: 3400 and 2300 m/s
RESULTS
peak current: 216.8 pA
half-width w: 6.317 micro-eV
full width: 12.63 micro-eV
field change for one w: 0.526 V/cm
eps=0: current 216.84 pA
  empty, L, R: 0.4511, 0.3233, 0.2256
  rho_LR: 0.0000 +0.1485 i
eps=w: current 108.42 pA
  empty, L, R: 0.2256, 0.6616, 0.1128
  rho_LR: 0.2375 +0.0742 i
eps=3w: current 21.68 pA
  empty, L, R: 0.0451, 0.9323, 0.0226
  rho_LR: 0.1425 +0.0148 i
best G_R at resonance: 12.89 /ns
peak current there: 248.9 pA
NEGLECTED EFFECTS
repulsion, same trap: 2.12 meV
repulsion, two traps: 0.706 meV
margin to each lead level: 353 micro-eV
margin / kT: 41.0
one-sided level tail beyond margin: 0.27 %
orbital level spacing: 12.6 meV
detuning noise (rms): 1.0 micro-eV
peak change by noise: -2.34 %
phonon emission at 3w: 0.0304 /ns
phonon change, eps=0: -0.04 %
phonon change, eps=+w: 1.78 %
phonon change, eps=+3w: 22.31 %
phonon change, eps=-3w: 2.22 %
all tests passed
```
